# Positive carrier densities from Slotboom variables and an M-matrix discretization: test program

```python
# Result under test: in Slotboom variables the stationary carrier equations are
# self-adjoint, and their exponentially fitted finite-volume matrix is an
# M-matrix on a mesh with nonnegative edge weights; densities are then positive.
# psi: potential / thermal voltage; n, p: electron and hole density (cm^-3);
# u = n exp(-psi)/ni, v = p exp(psi)/ni; delta: potential step along an edge;
# B(x) = x/(exp(x)-1). Device lengths are in cm unless a name says otherwise.
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad, solve_ivp, trapezoid
from scipy.interpolate import CubicSpline
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.spatial import Delaunay


def bernoulli(x):
    x = np.asarray(x, dtype=float)
    small = np.abs(x) < 1e-9
    safe = np.where(small, 1.0, x)
    return np.where(small, 1 - x / 2, safe / np.expm1(safe))


# ---------- Slotboom transformation, symbolically ----------
xs, Ds, nis = sp.symbols("x D n_i", positive=True)
ps, us = sp.Function("psi")(xs), sp.Function("u")(xs)
for sign in (1, -1):
    dens = nis * sp.exp(sign * ps) * us
    drift_form = Ds * (sp.diff(dens, xs) - sign * dens * sp.diff(ps, xs))
    slot_form = Ds * nis * sp.exp(sign * ps) * sp.diff(us, xs)
    assert sp.simplify(drift_form - slot_form) == 0

# ---------- edge flux against direct integration of the drift-diffusion ODE ----------
flux_error = 0.0
for d in (-6.0, 0.01, 4.0):
    flux = float(bernoulli(d) * 5 - bernoulli(-d) * 2)
    path = solve_ivp(lambda s, y: d * y + flux, (0, 1), [2.0],
                     rtol=1e-10, atol=1e-12)
    flux_error = max(flux_error, abs(path.y[0, -1] / 5 - 1))
assert flux_error < 1e-6


# ---------- two-dimensional finite volumes ----------
def edge_weights(points, triangles):
    w = np.zeros((len(points), len(points)))
    for tri in triangles:
        for k in range(3):
            i, j, o = tri[k], tri[(k + 1) % 3], tri[(k + 2) % 3]
            a, b = points[i] - points[o], points[j] - points[o]
            cot = a @ b / abs(a[0] * b[1] - a[1] * b[0])
            w[i, j] += cot / 2
            w[j, i] += cot / 2
    return w


def density_matrix(w, potential):
    delta = potential[None, :] - potential[:, None]
    a = -w * bernoulli(delta)
    np.fill_diagonal(a, (w * bernoulli(-delta)).sum(axis=1))
    return a


rng = np.random.default_rng(4)
nx, ny = 9, 6
pts = np.array([(i, j) for i in range(nx) for j in range(ny)], dtype=float)
inside = ((pts[:, 0] > 0) & (pts[:, 0] < nx - 1)
          & (pts[:, 1] > 0) & (pts[:, 1] < ny - 1))
pts[inside] += rng.uniform(-0.2, 0.2, (inside.sum(), 2))
tris = Delaunay(pts).simplices
weights = edge_weights(pts, tris)
assert weights.min() > -1e-12
# cotangent weights against distances between circumcentres
centres = {}
for tri in tris:
    a, b, c = pts[tri]
    centre = np.linalg.solve(2 * np.array([b - a, c - a]),
                             np.array([b @ b - a @ a, c @ c - a @ a]))
    for k in range(3):
        key = tuple(sorted((int(tri[k]), int(tri[(k + 1) % 3]))))
        centres.setdefault(key, []).append(centre)
for (i, j), cc in centres.items():
    if len(cc) == 2:
        ratio = np.linalg.norm(cc[0] - cc[1]) / np.linalg.norm(pts[i] - pts[j])
        assert abs(ratio - weights[i, j]) < 1e-9

mesh_psi = 2 * rng.standard_normal(len(pts))
A = density_matrix(weights, mesh_psi)
contact = (pts[:, 0] == 0) | (pts[:, 0] == nx - 1)
free = ~contact
inverse = np.linalg.inv(A[np.ix_(free, free)])
assert inverse.min() > 0
assert np.abs(A.sum(axis=0)).max() < 1e-10
delta_mesh = mesh_psi[None, :] - mesh_psi[:, None]
assert np.allclose(A.sum(axis=1), (weights * delta_mesh).sum(axis=1), atol=1e-10)
min_row_sum = A.sum(axis=1).min()
assert min_row_sum < 0
A_u = A * np.exp(mesh_psi)[None, :]
assert np.allclose(A_u, A_u.T, rtol=1e-10, atol=1e-10)
contact_n = rng.uniform(0.1, 3.0, contact.sum())
mesh_n = np.linalg.solve(A[np.ix_(free, free)],
                         -A[np.ix_(free, contact)] @ contact_n)
mesh_u = mesh_n * np.exp(-mesh_psi[free])
contact_u = contact_n * np.exp(-mesh_psi[contact])
assert mesh_n.min() > 0
assert contact_u.min() * (1 - 1e-9) <= mesh_u.min()
assert mesh_u.max() <= contact_u.max() * (1 + 1e-9)

# six points, one free node at the origin: bad triangulation against Delaunay
star = np.array([(0, 0), (2, 0), (1, .4), (-1, 1), (-1, -1), (1, -.4)], float)
fan = [(0, k, k % 5 + 1) for k in range(1, 6)]
star_contacts = np.array([1.0, .01, .01, .01, .01])
star_n, star_w = [], []
for triangulation in (fan, Delaunay(star).simplices):
    w = edge_weights(star, triangulation)
    M = density_matrix(w, np.zeros(6))
    star_w.append(w[0, 1])
    star_n.append(-M[0, 1:] @ star_contacts / M[0, 0])
assert star_w[0] < 0 and star_n[0] < 0 < star_n[1]

# ---------- double-gate silicon transistor, rough typical parameters ----------
q, kB, hbar, m0 = const.e, const.k, const.hbar, const.m_e
T = 300.0
UT = kB * T / q
nm = 1e-7
contact_len, channel_len, film, oxide = 20 * nm, 30 * nm, 8 * nm, 2 * nm
eps_si_r, eps_ox_r = 11.7, 3.9
eps_si = eps_si_r * const.epsilon_0 / 100
ni, donors, lifetime = 1e10, 2e19, 1e-7
mu_n, mu_p = 200.0, 100.0
Dn, Dp = mu_n * UT, mu_p * UT
gate_V, drain_V = 0.10, 0.50
drain = drain_V / UT
gate = gate_V / UT
shape = eps_ox_r * film / (6 * eps_si_r * oxide)
lam = np.sqrt(eps_si_r * film * oxide / (2 * eps_ox_r) * (1 + shape))
# exact decay length of the lowest even mode of film plus two oxides
inv_mode = brentq(lambda k: np.tan(k * film / 2) * np.tan(k * oxide)
                  - eps_ox_r / eps_si_r, 1e-3 / nm, 0.38 / nm)
mode_length = 1 / inv_mode
assert abs(lam / mode_length - 1) < 0.05


def slotboom_solve(g, loss, source, left, right):
    # elimination that never subtracts; g holds the edge conductances
    m = len(loss)
    s, r, out = np.empty(m), np.empty(m), np.empty(m + 2)
    s[0], r[0] = loss[0] + g[0], source[0] + g[0] * left
    for i in range(1, m):
        factor = g[i] / (s[i - 1] + g[i])
        s[i] = loss[i] + factor * s[i - 1]
        r[i] = source[i] + factor * r[i - 1]
    out[0], out[-1] = left, right
    for i in range(m - 1, -1, -1):
        out[i + 1] = (r[i] + g[i + 1] * out[i + 2]) / (s[i] + g[i + 1])
    return out


def conductance(potential, diffusivity, h):
    return (diffusivity / h**2 * np.exp(potential[:-1])
            * bernoulli(-np.diff(potential)))


def sheet_current(psi, u, h):
    # A per micrometre of width, read at the edge of least conductance
    g = conductance(psi, Dn, h)
    k = np.argmin(g)
    return q * ni * h * g[k] * (u[k] - u[k + 1]) * film * 1e-4


def solve_device(edges):
    total = 2 * contact_len + channel_len
    x = np.linspace(0, total, edges + 1)
    h = total / edges
    js, jd = edges * 2 // 7, edges * 5 // 7
    gated = np.zeros(edges + 1)
    gated[js:jd + 1] = 1
    gated[[js, jd]] = 0.5
    doping = donors * (1 - gated)
    psi_contact = np.arcsinh(donors / (2 * ni))
    psi = np.where(gated > 0.75, gate, psi_contact)
    psi[jd:] = psi_contact + drain
    u = np.ones(edges + 1)
    u[jd:] = np.exp(-drain)
    v = 1 / u
    charge = q * h**2 / (eps_si * UT)
    gate_term = gated * h**2 / lam**2
    old = None
    lowest = np.inf
    for iteration in range(1, 301):
        for newton in range(500):
            n, p = ni * np.exp(psi) * u, ni * np.exp(-psi) * v
            res = (psi[:-2] - 2 * psi[1:-1] + psi[2:]
                   - (gate_term * (psi - gate))[1:-1]
                   + charge * (doping - n + p)[1:-1])
            band = -np.ones((3, edges - 1))
            band[1] = 2 + gate_term[1:-1] + charge * (n + p)[1:-1]
            step = solve_banded((1, 1), band, res)
            psi[1:-1] += np.clip(step, -1, 1)
            if np.abs(step).max() < 1e-9:
                break
        else:
            raise AssertionError("Poisson iteration did not converge")
        n, p = ni * np.exp(psi) * u, ni * np.exp(-psi) * v
        den = lifetime * (n + p + 2 * ni)
        u = slotboom_solve(conductance(psi, Dn, h),
                           (np.exp(psi) * p / den)[1:-1],
                           (ni / den)[1:-1], 1.0, np.exp(-drain))
        n = ni * np.exp(psi) * u
        den = lifetime * (n + p + 2 * ni)
        v = slotboom_solve(conductance(-psi, Dp, h),
                           (np.exp(-psi) * n / den)[1:-1],
                           (ni / den)[1:-1], 1.0, np.exp(drain))
        p = ni * np.exp(-psi) * v
        lowest = min(lowest, n.min(), p.min())
        assert lowest > 0
        new = np.array([psi, np.log(n), np.log(p)])
        if old is not None and np.abs(new - old).max() < 1e-7:
            break
        old = new
    else:
        raise AssertionError("Gummel iteration did not converge")
    return x, h, psi, u, v, n, p, gated, iteration


x, h, psi, u, v, n, p, gated, iterations = solve_device(280)
current = sheet_current(psi, u, h)
half = solve_device(140)
current_half = sheet_current(half[2], half[3], half[1])
grid_change = abs(current_half / current - 1)
assert grid_change < 0.05
assert u.min() >= np.exp(-drain) * (1 - 1e-6) and u.max() <= 1 + 1e-6
assert v.min() >= 1 - 1e-6 and v.max() <= np.exp(drain) * (1 + 1e-6)


def transport_rows(upper, lower):
    m = len(upper)
    flux = np.zeros((m, m + 1))
    flux[np.arange(m), np.arange(m) + 1] = upper
    flux[np.arange(m), np.arange(m)] = -lower
    return flux[1:] - flux[:-1]


# ordinary dense elimination in the density variable, with recombination
delta = np.diff(psi)
rows = -Dn / h**2 * transport_rows(bernoulli(delta), bernoulli(-delta))
den = lifetime * (n + p + 2 * ni)
rows[:, 1:-1] += np.diag((p / den)[1:-1])
rhs = (ni**2 / den)[1:-1] - rows[:, 0] * n[0] - rows[:, -1] * n[-1]
dense_n = np.linalg.solve(rows[:, 1:-1], rhs)
dense_error = np.abs(dense_n / n[1:-1] - 1).max()
assert dense_error < 1e-5

# current from the continuous Slotboom integral in a smooth potential
fine_x = np.linspace(0, x[-1], 20001)
resistance = trapezoid(np.exp(-CubicSpline(x, psi)(fine_x)), fine_x)
integral_current = (q * Dn * ni * (1 - np.exp(-drain)) / resistance
                    * film * 1e-4)
assert abs(current / integral_current - 1) < 0.005

# same potential on a coarse mesh, recombination off: fitted and central schemes
stride = 10
psi_c, h_c = psi[::stride], stride * h
delta_c = np.diff(psi_c)
assert delta_c.min() < -2 and delta_c.max() > 2
zero = np.zeros(len(psi_c) - 2)
u_c = slotboom_solve(conductance(psi_c, Dn, h_c), zero, zero,
                     1.0, np.exp(-drain))
fitted_n = ni * np.exp(psi_c) * u_c
coarse_current = sheet_current(psi_c, u_c, h_c)
C = transport_rows(1 - delta_c / 2, 1 + delta_c / 2)
central_n = np.linalg.solve(C[:, 1:-1], -C[:, 0] * n[0] - C[:, -1] * n[-1])
assert fitted_n.min() > 0 and central_n.min() < 0

# ---------- size of neglected effects ----------
top = np.argmin(psi)
barrier = (psi[0] - psi[top]) * UT
drain_drop = (psi[-1] - psi[top]) * UT
field = np.abs(np.diff(psi)).max() * UT / h
velocity = current / (q * film * 1e-4 * n)
v_thermal = 100 * np.sqrt(2 * kB * T / (np.pi * 0.26 * m0))
free_path = 2 * Dn / v_thermal
Nc = 2 * (1.08 * m0 * kB * T / (2 * np.pi * hbar**2))**1.5 * 1e-6


def fermi_half(eta):
    # substitution energy = y^2 removes the square-root endpoint
    return 4 / np.sqrt(np.pi) * quad(
        lambda y: y * y / (1 + np.exp(y * y - eta)), 0, 8)[0]


eta_fd = brentq(lambda e: fermi_half(e) - donors / Nc, -8, 8)
degeneracy_meV = 1000 * UT * (eta_fd - np.log(donors / Nc))


def confinement_ratio(mass):
    width = film / 100
    level = (hbar * np.pi / width)**2 / (2 * mass * m0)
    j = np.arange(1, 60)
    classical = width * np.sqrt(mass * m0 * kB * T / (2 * np.pi)) / hbar
    return np.exp(-j**2 * level / (kB * T)).sum() / classical


quantum_ratio = (2 * confinement_ratio(0.92) + 4 * confinement_ratio(0.19)) / 6
quantum_meV = -1000 * UT * np.log(quantum_ratio)
profile = (psi[0] - psi) * UT
energies = np.linspace(0, barrier, 1001)
kappa = np.sqrt(2 * 0.19 * m0 * q
                * np.maximum(profile[None, :] - energies[:, None], 0)) / hbar
action = 2 * trapezoid(kappa, x / 100, axis=1)
tunnel_ratio = trapezoid(np.exp((barrier - energies) / UT - action),
                         energies) / UT
channel = gated > 0
offset = (gate - psi[channel]) * UT
transverse = 1.5 * shape * offset / (1 + shape)
top_transverse = 1.5 * shape * (gate - psi[top]) * UT / (1 + shape)
ox_drop = np.abs(offset) / (1 + shape)
ox_field = ox_drop.max() / oxide
ox_kappa = np.sqrt(2 * 0.5 * m0 * q * (3.7 - ox_drop / 2)) / hbar
gate_density = (q * 0.5 * m0 * (q * ox_drop)**2 / (4 * np.pi**2 * hbar**3)
                * np.exp(-2 * ox_kappa * oxide / 100))
gate_current = 2 * trapezoid(gate_density, x[channel] / 100) * 1e-6
hot_T = 358.0
hot_ratio = np.exp(barrier * q / kB * (1 / T - 1 / hot_T))

print(f"Edge flux: largest relative ODE mismatch = {flux_error:.1e}")
print(f"2D mesh: free nodes = {free.sum()}, least inverse entry = {inverse.min():.2e}")
print(f"2D mesh: least row sum in density form = {min_row_sum:.2f}")
print(f"Six points, bad mesh: weight = {star_w[0]:.3f}, density = {star_n[0]:.4f}")
print(f"Six points, Delaunay: weight = {star_w[1]:.3f}, density = {star_n[1]:.4f}")
print(f"Six points: contact densities = {star_contacts.tolist()} (relative)")
print(f"Temperature = {T:.0f} K, thermal voltage = {UT*1000:.3f} mV")
print(f"Contact, channel length = {contact_len/nm:.0f}, {channel_len/nm:.0f} nm")
print(f"Film, oxide thickness = {film/nm:.0f}, {oxide/nm:.0f} nm")
print(f"Relative permittivity Si, SiO2 = {eps_si_r}, {eps_ox_r}")
print(f"Donors, intrinsic density = {donors:.1e}, {ni:.1e} cm^-3")
print(f"Mobility electron, hole = {mu_n:.0f}, {mu_p:.0f} cm2/Vs")
print(f"Carrier lifetime = {lifetime:.1e} s")
print(f"Gate (from midgap), drain voltage = {gate_V:.2f}, {drain_V:.2f} V")
print(f"Decay length: averaged, exact mode = {lam/nm:.3f}, {mode_length/nm:.3f} nm")
print(f"Fine mesh = {h/nm:.2f} nm, Gummel iterations = {iterations}")
print(f"Potential source, minimum, drain = {psi[0]*UT:.4f}, {psi[top]*UT:.4f}, {psi[-1]*UT:.4f} V")
print(f"Potential minimum at x = {x[top]/nm:.2f} nm from source contact")
print(f"Source barrier = {barrier:.4f} eV")
print(f"Electron density min, max = {n.min():.3e}, {n.max():.3e} cm^-3")
print(f"Hole density min, max = {p.min():.3e}, {p.max():.3e} cm^-3")
print(f"u min, max = {u.min():.3e}, {u.max():.6f}")
print(f"v min, max = {v.min():.6f}, {v.max():.3e}")
print(f"Dense against subtraction-free solve: relative gap = {dense_error:.1e}")
print(f"Drain current = {current*1e9:.4f} nA/um")
print(f"Current from continuous integral = {integral_current*1e9:.4f} nA/um")
print(f"Current change on doubling mesh size = {100*grid_change:.2f} %")
print(f"Coarse mesh = {h_c/nm:.2f} nm, delta min, max = {delta_c.min():.2f}, {delta_c.max():.2f}")
print(f"Coarse fitted scheme: least density = {fitted_n.min():.3e} cm^-3")
print(f"Coarse central scheme: least density = {central_n.min():.3e} cm^-3")
print(f"Coarse central scheme: negative nodes = {(central_n < 0).sum()} of {len(central_n)}")
print(f"Coarse fitted current = {coarse_current*1e9:.4f} nA/um")
print(f"Neglected degeneracy in contacts, bulk density of states: shift = {degeneracy_meV:.2f} meV")
print(f"Neglected confinement: density factor = {quantum_ratio:.3f}, shift = {quantum_meV:.1f} meV")
print(f"Source-drain tunnelling / thermal flux (WKB, upper estimate) = {tunnel_ratio:.3f}")
print(f"Peak lateral field on fine mesh = {field/1e6:.3f} MV/cm")
print(f"Mobility times peak field = {mu_n*field:.2e} cm/s")
print(f"Carrier velocity at barrier, largest = {velocity[top]:.2e}, {velocity.max():.2e} cm/s")
print(f"Thermal injection velocity = {v_thermal:.2e} cm/s, backscattering mean free path = {free_path/nm:.1f} nm")
print(f"Surface minus centre potential at barrier = {top_transverse*1000:.1f} mV")
print(f"Largest surface-centre difference in channel, upper estimate from parabolic profile = {np.abs(transverse).max()*1000:.0f} mV")
print(f"Barrier-to-drain drop = {drain_drop:.3f} V (silicon gap roughly 1.1 eV)")
print(f"Peak oxide field = {ox_field/1e6:.2f} MV/cm")
print(f"Gate tunnelling, generous upper estimate = {gate_current*1e9:.1e} nA/um")
print(f"Barrier density factor at {hot_T:.0f} K, fixed barrier = {hot_ratio:.1f}")
print("all assertions hold")
```

Output:

```
Edge flux: largest relative ODE mismatch = 4.7e-10
2D mesh: free nodes = 42, least inverse entry = 3.04e-04
2D mesh: least row sum in density form = -20.27
Six points, bad mesh: weight = -1.050, density = -0.1768
Six points, Delaunay: weight = 0.000, density = 0.0100
Six points: contact densities = [1.0, 0.01, 0.01, 0.01, 0.01] (relative)
Temperature = 300 K, thermal voltage = 25.852 mV
Contact, channel length = 20, 30 nm
Film, oxide thickness = 8, 2 nm
Relative permittivity Si, SiO2 = 11.7, 3.9
Donors, intrinsic density = 2.0e+19, 1.0e+10 cm^-3
Mobility electron, hole = 200, 100 cm2/Vs
Carrier lifetime = 1.0e-07 s
Gate (from midgap), drain voltage = 0.10, 0.50 V
Decay length: averaged, exact mode = 5.416, 5.535 nm
Fine mesh = 0.25 nm, Gummel iterations = 4
Potential source, minimum, drain = 0.5537, 0.1615, 1.0537 V
Potential minimum at x = 33.25 nm from source contact
Source barrier = 0.3921 eV
Electron density min, max = 2.141e+11, 2.000e+19 cm^-3
Hole density min, max = 7.248e-02, 3.452e+08 cm^-3
u min, max = 3.984e-09, 1.000000
v min, max = 1.000000, 2.510e+08
Dense against subtraction-free solve: relative gap = 7.2e-14
Drain current = 0.4072 nA/um
Current from continuous integral = 0.4070 nA/um
Current change on doubling mesh size = 0.35 %
Coarse mesh = 2.50 nm, delta min, max = -5.04, 9.63
Coarse fitted scheme: least density = 1.974e+11 cm^-3
Coarse central scheme: least density = -3.178e+18 cm^-3
Coarse central scheme: negative nodes = 9 of 27
Coarse fitted current = 0.4280 nA/um
Neglected degeneracy in contacts, bulk density of states: shift = 6.43 meV
Neglected confinement: density factor = 0.496, shift = 18.2 meV
Source-drain tunnelling / thermal flux (WKB, upper estimate) = 0.220
Peak lateral field on fine mesh = 1.217 MV/cm
Mobility times peak field = 2.43e+08 cm/s
Carrier velocity at barrier, largest = 1.22e+07, 1.48e+08 cm/s
Thermal injection velocity = 1.06e+07 cm/s, backscattering mean free path = 9.8 nm
Surface minus centre potential at barrier = -16.8 mV
Largest surface-centre difference in channel, upper estimate from parabolic profile = 185 mV
Barrier-to-drain drop = 0.892 V (silicon gap roughly 1.1 eV)
Peak oxide field = 2.77 MV/cm
Gate tunnelling, generous upper estimate = 1.3e-04 nA/um
Barrier density factor at 358 K, fixed barrier = 11.7
all assertions hold
```
